# Stoner Integral of the Iron 3d Shell from All-Electron and Pseudo Densities: test program

```python
"""
Result under test: the Stoner integral of the iron 3d shell,
    I = 2 * integral gamma(r)^2 |f_mm(n(r))| d^3r,
and the spin-susceptibility enhancement S = 1/(1 - N I).
  gamma : 3d density normalized to one electron (spherical)
  n     : total electron density of the unpolarized atom
  f_mm  : second derivative of the LSDA xc energy density with respect
          to the spin density m = n_up - n_dn, taken at m = 0
  N     : density of states per spin at the Fermi level (model parameter)
This I belongs with N per spin. Janak's I is half as large and belongs with
the density of states summed over both spins; the product N I is the same.
The integral is evaluated with all-electron (AE) and with soft PAW/ultrasoft
densities. Hartree atomic units inside; radial densities are 4 pi r^2 n.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre, roots_jacobi
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
Z = 26
FUNCTIONAL = "LDA,PW"

# Spectral radial grid: Legendre-Lobatto nodes x mapped to 0 <= r <= R_MAX
ORDER, R_MAX, SCALE = 150, 25.0, 1.5
x = np.concatenate(([-1.0], np.sort(roots_jacobi(ORDER - 1, 1, 1)[0]), [1.0]))
leg = eval_legendre(ORDER, x)
shift = 2 * SCALE / R_MAX
r_all = SCALE * (1 + x) / (1 - x + shift)
jac = SCALE * (2 + shift) / (1 - x + shift) ** 2
w_lob = 2 / (ORDER * (ORDER + 1) * leg**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
D = leg[:, None] / (leg[None, :] * gap)
np.fill_diagonal(D, 0.0)
D[0, 0] = -ORDER * (ORDER + 1) / 4
D[-1, -1] = ORDER * (ORDER + 1) / 4
stiff = (D.T @ ((w_lob / jac)[:, None] * D))[1:-1, 1:-1]
r = r_all[1:-1]
wr = (w_lob * jac)[1:-1]
root = 1 / np.sqrt(wr)
kinetic = 0.5 * stiff * root[:, None] * root[None, :]


def levels(l, v):
    """Lowest four radial states u(r) of angular momentum l in potential v."""
    h = kinetic + np.diag(l * (l + 1) / (2 * r**2) + v)
    e, c = eigh(h, subset_by_index=[0, 3])
    return e, c * root[:, None]


def solve_atom(n_d, n_s):
    """Self-consistent unpolarized LDA atom, configuration [Ar] 3d^n_d 4s^n_s."""
    shells = [(0, 0, 2.0), (0, 1, 2.0), (0, 2, 2.0), (1, 0, 6.0), (1, 1, 6.0),
              (2, 0, n_d), (0, 3, n_s)]
    electrons = sum(s[2] for s in shells)
    v = -(1 + (Z - 1) / (1 + 0.6 * Z ** (1 / 3) * r) ** 2) / r
    for _ in range(500):
        states = {l: levels(l, v) for l in range(3)}
        rho = sum(f * states[l][1][:, k] ** 2 for l, k, f in shells)
        y = np.linalg.solve(stiff, wr * rho / r)
        v_h = y / r + electrons / R_MAX
        exc, vxc = libxc.eval_xc(FUNCTIONAL, rho / (4 * np.pi * r**2))[:2]
        v_xc = np.asarray(vxc[0]).ravel()
        v_new = -Z / r + v_h + v_xc
        change = np.max(np.abs(r * (v_new - v)))
        if change < 1e-9:
            break
        v = v + 0.25 * (v_new - v)
    assert change < 1e-9, "self-consistency not reached"
    core = sum(f * states[l][1][:, k] ** 2 for l, k, f in shells[:5])
    t = sum(f * states[l][0][k] for l, k, f in shells) - np.sum(wr * rho * v)
    e_ext = -Z * np.sum(wr * rho / r)
    e_h = 0.5 * np.sum(wr * rho * v_h)
    virial = 2 * t + e_ext + e_h + 3 * np.sum(wr * rho * (v_xc - exc))
    return dict(v=v, v_xc=v_xc, rho=rho, core=core, exc=exc,
                ud=states[2][1][:, 0], us=states[0][1][:, 3],
                ed=states[2][0][0], es=states[0][0][3],
                energy=t + e_ext + e_h + np.sum(wr * rho * exc),
                virial=virial / t)


def kernel_parts(n):
    """Exchange and correlation parts of f_mm at zero polarization (PW92)."""
    n = np.maximum(n, 1e-30)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    a, a1 = 0.016887, 0.11125
    b = 10.357 * rs**0.5 + 3.6231 * rs + 0.88026 * rs**1.5 + 0.49671 * rs**2
    stiffness = 2 * a * (1 + a1 * rs) * np.log1p(1 / (2 * a * b))
    return -(3 / np.pi) ** (1 / 3) / 3 * n ** (-2 / 3), stiffness / n


def stoner(shape, rho, pts, wts, exchange_only=False):
    """Stoner integral from radial densities: shape of m, and kernel density."""
    fx, fc = kernel_parts(rho / (4 * np.pi * pts**2))
    f = fx if exchange_only else fx + fc
    return -2 * np.sum(wts * shape**2 * f / (4 * np.pi * pts**2))


def to_points(values, pts):
    """Barycentric interpolation of a grid function (with end points)."""
    xp = (pts * (1 + shift) - SCALE) / (SCALE + pts)
    c = 1 / (leg[None, :] * (xp[:, None] - x[None, :]))
    return (c @ values) / c.sum(axis=1)


def soften(values, r_match, power, pts):
    """Replace a function inside r_match by r^power times an even quartic,
    matched in value and two derivatives."""
    full = np.pad(values, 1)
    d1 = D @ full / jac
    d2 = D @ d1 / jac
    target = [to_points(q, np.array([r_match]))[0] for q in (full, d1, d2)]
    k = power + 2.0 * np.arange(3)
    matrix = np.array([r_match**k, k * r_match ** (k - 1),
                       k * (k - 1) * r_match ** (k - 2)])
    coef = np.linalg.solve(matrix, target)
    inner = (pts[:, None] ** k) @ coef
    return np.where(pts < r_match, inner, to_points(full, pts))


def panels(edges, count=100):
    g, wg = np.polynomial.legendre.leggauss(count)
    pts = [(b - a) / 2 * g + (a + b) / 2 for a, b in zip(edges, edges[1:])]
    wts = [(b - a) / 2 * wg for a, b in zip(edges, edges[1:])]
    return np.concatenate(pts), np.concatenate(wts)


ND, NS, R_CORE = 6.0, 2.0, 0.8
atom = solve_atom(ND, NS)
other = solve_atom(7.0, 1.0)


def densities(rc):
    """AE and soft radial densities of the atom on panels split at rc."""
    pts, wts = panels([0.0, R_CORE, rc, 6.0, 20.0])
    ud = to_points(np.pad(atom["ud"], 1), pts)
    us = to_points(np.pad(atom["us"], 1), pts)
    core = np.abs(to_points(np.pad(atom["core"], 1), pts))
    sd = soften(atom["ud"], rc, 3, pts)
    ss = soften(atom["us"], rc, 1, pts)
    partial_core = np.abs(soften(atom["core"], R_CORE, 2, pts))
    comp = np.where(pts < rc, pts**2 * (1 - (pts / rc) ** 2) ** 3, 0.0)
    comp /= np.sum(wts * comp)
    qd = np.sum(wts * (ud**2 - sd**2))
    qs = np.sum(wts * (us**2 - ss**2))
    soft_val = ND * sd**2 + NS * ss**2
    comp_val = soft_val + (ND * qd + NS * qs) * comp
    assert np.all(comp_val > 0)
    return dict(pts=pts, wts=wts, qd=qd, qs=qs, pc=partial_core,
                ae=ud**2, ae_val=ND * ud**2 + NS * us**2, core=core,
                soft=sd**2, soft_val=soft_val,
                comp=sd**2 + qd * comp, comp_val=comp_val)


# The atom obeys the LDA virial theorem
for a in (atom, other):
    assert abs(a["virial"]) < 1e-6

# Kernel formula against second differences of the libxc energy density
n_test = np.logspace(-3, 2, 11)


def xc_energy_density(n, m):
    return n * libxc.eval_xc(FUNCTIONAL, ((n + m) / 2, (n - m) / 2), spin=1)[0]


m_test = 2e-3 * n_test
second = (xc_energy_density(n_test, m_test) + xc_energy_density(n_test, -m_test)
          - 2 * xc_energy_density(n_test, 0 * n_test)) / m_test**2
kernel_error = np.max(np.abs(sum(kernel_parts(n_test)) / second - 1))
assert kernel_error < 1e-4

# All-electron integral, by two quadratures
RC = 2.0
d = densities(RC)
pts, wts = d["pts"], d["wts"]
ae_rho = d["ae_val"] + d["core"]
I_ae = stoner(d["ae"], ae_rho, pts, wts)
I_grid = stoner(atom["ud"] ** 2, atom["rho"], r, wr)
assert abs(I_grid / I_ae - 1) < 1e-5
I_x = stoner(d["ae"], ae_rho, pts, wts, exchange_only=True)
I_other = stoner(other["ud"] ** 2, other["rho"], r, wr)

# Splitting of the 3d level from diagonalizing both spin Hamiltonians
n_grid = atom["rho"] / (4 * np.pi * r**2)
gamma = atom["ud"] ** 2 / (4 * np.pi * r**2)
M_TEST = 0.02
spins = ((n_grid + M_TEST * gamma) / 2, (n_grid - M_TEST * gamma) / 2)
v_spin = np.asarray(libxc.eval_xc(FUNCTIONAL, spins, spin=1)[1][0])
e_up, e_dn = (levels(2, atom["v"] - atom["v_xc"] + v_spin[:, s])[0][0]
              for s in (0, 1))
I_split = (e_dn - e_up) / M_TEST
assert abs(I_split / I_ae - 1) < 1e-3

# Enhancement from minimizing the energy at finite moment in a small field
DOS = (0.5, 0.8)
N_ha = DOS[0] * EV
field = 0.002
e_zero = xc_energy_density(n_grid, 0 * n_grid)


def energy(moment):
    de = xc_energy_density(n_grid, moment * gamma) - e_zero
    return (moment**2 / (4 * N_ha) - field * moment / 2
            + np.sum(wr * 4 * np.pi * r**2 * de))


best = minimize_scalar(energy, bounds=(0.0, 0.5), method="bounded",
                       options={"xatol": 1e-9})
S_min = best.x / (N_ha * field)
S_ae = 1 / (1 - N_ha * I_ae)
assert N_ha * I_ae < 1 and abs(S_min / S_ae - 1) < 3e-3

# Soft densities, mixed cases and the on-site correction
cases = [
    ("AE shape, AE density", d["ae"], ae_rho),
    ("AE shape, AE valence density", d["ae"], d["ae_val"]),
    ("soft shape, soft valence", d["soft"], d["soft_val"]),
    ("soft shape, soft val.+part.core", d["soft"], d["soft_val"] + d["pc"]),
    ("comp. shape, comp. valence", d["comp"], d["comp_val"]),
    ("comp. shape, comp. val.+part.core", d["comp"], d["comp_val"] + d["pc"]),
    ("comp. shape, AE density", d["comp"], ae_rho),
]
table = [(name, stoner(s, q, pts, wts)) for name, s, q in cases]
assert table[1][1] > table[0][1]
inside = pts < RC


def sphere(shape, rho):
    return stoner(shape[inside], rho[inside], pts[inside], wts[inside])


onsite = sphere(d["ae"], ae_rho) - sphere(d["comp"], d["comp_val"])
I_paw = table[4][1] + onsite
assert abs(I_paw / I_ae - 1) < 5e-3
table.append(("comp. valence + on-site term", I_paw))


def enhancement(dos, integral):
    product = dos * integral * EV
    return f"{1 / (1 - product):8.3f}" if product < 1 else "unstable"


print(f"Total energy, 3d6 4s2 atom: {atom['energy']:.5f} Ha")
print(f"3d and 4s levels: {atom['ed']:.5f}, {atom['es']:.5f} Ha")
print(f"Virial residual / kinetic energy: {atom['virial']:.1e}")
print(f"Largest relative kernel error against libxc: {kernel_error:.1e}")
print(f"Mean 3d radius: {np.sum(wts * pts * d['ae']):.4f} bohr")
print(f"3d norm inside rc = {RC} bohr: {np.sum(wts[inside] * d['ae'][inside]):.4f}")
print(f"AE Stoner integral I: {I_ae:.6f} Ha = {I_ae * EV:.4f} eV")
print(f"Exchange-only I: {I_x * EV:.4f} eV")
print(f"Correlation contribution to I: {(I_ae - I_x) * EV:.4f} eV")
print(f"Share of I from r < rc: {sphere(d['ae'], ae_rho) / I_ae:.5f}")
print(f"I from level splitting at M = {M_TEST}: {I_split * EV:.4f} eV")
print(f"I for the 3d7 4s1 atom: {I_other * EV:.4f} eV")
print(f"Critical N = 1/I (AE): {1 / (I_ae * EV):.4f} states/(eV spin)")
print(f"S at N = {DOS[0]}: formula {S_ae:.4f}, energy minimum {S_min:.4f}")
print(f"Field splitting h: {field} Ha; moment at minimum: {best.x:.5f} electrons")
print(f"Partial-core radius: {R_CORE} bohr")
print(f"Missing norm of soft 3d, 4s at rc = {RC}: {d['qd']:.4f}, {d['qs']:.4f}")
print(f"Columns: I in eV, I/I_AE, S at N = {DOS[0]} and {DOS[1]} states/(eV spin)")
for name, value in table:
    print(f"{name:34s} {value * EV:8.4f} {value / I_ae:7.4f} "
          f"{enhancement(DOS[0], value)} {enhancement(DOS[1], value)}")
print(f"On-site term for comp. valence: {onsite * EV:.4f} eV")
print(f"Core tail lost outside rc: {(I_paw - I_ae) * EV:.2e} eV")
print("Dependence on rc: missing 3d norm, then I (eV) with partial core")
for rc in (1.8, 2.0, 2.2):
    q = densities(rc)
    bare = stoner(q["soft"], q["soft_val"] + q["pc"], q["pts"], q["wts"])
    full = stoner(q["comp"], q["comp_val"] + q["pc"], q["pts"], q["wts"])
    print(f"rc = {rc} bohr: {q['qd']:.4f}, soft {bare * EV:.4f}, "
          f"compensated {full * EV:.4f}")
print("every check passed")
```

Running it gives:

```
Total energy, 3d6 4s2 atom: -1261.08296 Ha
3d and 4s levels: -0.29492, -0.19801 Ha
Virial residual / kinetic energy: -1.4e-11
Largest relative kernel error against libxc: 4.2e-07
Mean 3d radius: 1.1321 bohr
3d norm inside rc = 2.0 bohr: 0.9001
AE Stoner integral I: 0.031177 Ha = 0.8484 eV
Exchange-only I: 0.9944 eV
Correlation contribution to I: -0.1460 eV
Share of I from r < rc: 0.97822
I from level splitting at M = 0.02: 0.8484 eV
I for the 3d7 4s1 atom: 0.7472 eV
Critical N = 1/I (AE): 1.1787 states/(eV spin)
S at N = 0.5: formula 1.7367, energy minimum 1.7367
Field splitting h: 0.002 Ha; moment at minimum: 0.04726 electrons
Partial-core radius: 0.8 bohr
Missing norm of soft 3d, 4s at rc = 2.0: 0.7226, -0.0286
Columns: I in eV, I/I_AE, S at N = 0.5 and 0.8 states/(eV spin)
AE shape, AE density                 0.8484  1.0000    1.737    3.112
AE shape, AE valence density         1.6712  1.9699    6.083 unstable
soft shape, soft valence             0.1192  0.1405    1.063    1.105
soft shape, soft val.+part.core      0.0838  0.0988    1.044    1.072
comp. shape, comp. valence           1.4407  1.6982    3.576 unstable
comp. shape, comp. val.+part.core    0.8100  0.9548    1.681    2.841
comp. shape, AE density              0.8382  0.9881    1.722    3.036
comp. valence + on-site term         0.8490  1.0008    1.738    3.118
On-site term for comp. valence: -0.5916 eV
Core tail lost outside rc: 6.80e-04 eV
Dependence on rc: missing 3d norm, then I (eV) with partial core
rc = 1.8 bohr: 0.6536, soft 0.1262, compensated 0.8288
rc = 2.0 bohr: 0.7226, soft 0.0838, compensated 0.8100
rc = 2.2 bohr: 0.7786, soft 0.0545, compensated 0.7906
every check passed
```
